# Why heavier doping barely helps a fully depleted thin-film transistor

**Definitions and conventions.** A silicon film occupies $|x|<a$, with thickness $t=2a$. A gate insulator of thickness $b$ lies on each face, and the two gates at $|x|=a+b$ share the voltage $V$. The source is the plane $y=0$ and the drain the plane $y=L$. The relative permittivities are $\kappa_s$ in silicon and $\kappa_o$ in the insulator. The film holds a uniform acceptor density $N$.

The algebra is in atomic units, so the electron charge has magnitude 1 and Poisson's equation carries a factor $4\pi$; the symbol $kT$ also stands for the thermal voltage. The potential $\psi$ is minus the electron's electrostatic energy. Its zero is where the intrinsic level meets the source Fermi level, and the gate metal is midgap, so $\psi=V$ on the gates. The contacts have $\psi=V_s$ and $\psi=V_s+V_D$ across the film. At the ends of the insulator, $\psi$ is taken to run linearly from the contact value to $V$.

## The belief and its appeal

The belief is that heavier channel doping shields the source barrier from the drain. In a bulk transistor this is sound: more acceptors make the depleted layer shallower, and a shallower layer lets less drain field through. Heavier doping of a thin film also visibly reduces leakage at a given gate voltage, which looks like better control.

The film differs in what bounds its depleted region: two gates, whose positions do not depend on $N$.

## The decay length

Below threshold, mobile electrons are neglected. Full depletion means that holes are negligible too. The charge density is then $-N$ in the film and zero in the insulator:

$$\nabla\cdot(\kappa\nabla\psi)=4\pi N\ \text{(film)},\qquad 0\ \text{(insulator)}.$$

The source term does not respond to $\psi$, so the equation is linear. Write

$$\psi=V-4\pi N\,w(x)+\varphi(x,y),$$

where $w$ carries the doping: $(\kappa w')'=-1$ in the film, $0$ in the insulator, and $w=0$ on the gates. By symmetry $w'(0)=0$, so $\kappa_s w'=-x$ in the film. Continuity of $\kappa w'$ gives $\kappa_o w'=-a$ in the insulator, hence $w(a)=ab/\kappa_o$ and

$$w=\frac{a^2-x^2}{2\kappa_s}+\frac{ab}{\kappa_o}\qquad(|x|<a).$$

What remains obeys $\nabla\cdot(\kappa\nabla\varphi)=0$ with $\varphi=0$ on the gates. Try $\varphi=X(x)Y(y)$. Separation gives $Y''=q^2Y$ and $(\kappa X')'=-q^2\kappa X$. The end conditions are even in $x$, so for $x>0$

$$X=\cos qx\ \text{(film)},\qquad X=\cos qa\,\frac{\sin q(a+b-x)}{\sin qb}\ \text{(insulator)}.$$

These agree at $x=a$. Continuity of $\kappa X'$ requires $\kappa_s\sin qa=\kappa_o\cos qa\cot qb$, or

$$\tan qa\,\tan qb=\kappa_o/\kappa_s .$$

The tangent form misses roots at which $\sin qa$ and $\cos qb$ vanish together; when $a=2b$, as in the example below, the second mode $q=\pi/a$ is one of these. The lowest root $q$ gives the decay length $\lambda=1/q$. Thicknesses and permittivities enter; $N$ does not.

For $a>b$, the left side rises from 0 to infinity on $0<q<\pi/2a$, giving one root. It is negative from there to $\pi/(a+b)$. The next mode therefore decays within a length shorter than $(a+b)/\pi$.

Two limits help. If $\kappa_o=\kappa_s$, the condition becomes $\cos q(a+b)=0$ and $\lambda=2(a+b)/\pi$. If $qa$ and $qb$ are both small, the tangents equal their arguments and $\lambda^2\approx\kappa_s ab/\kappa_o$.

## Where doping does enter

A decay length is not yet a barrier height; the amplitudes are needed. At the source end, $\varphi=(V_s-V)g+4\pi N w$, where $g=1$ in the film and $g=(a+b-x)/b$ in the insulator. At the drain, $V_s$ becomes $V_s+V_D$. Expand

$$\varphi=\sum_n X_n\,\frac{A_n\sinh q_n(L-y)+B_n\sinh q_ny}{\sinh q_nL}.$$

The modes are orthogonal with weight $\kappa$. Indeed, $X_m(\kappa X_n')'-X_n(\kappa X_m')'=(q_m^2-q_n^2)\kappa X_nX_m$. The left side is the derivative of $\kappa(X_mX_n'-X_nX_m')$, which vanishes at $x=0$ and at the gate. Hence

$$A_n=(V_s-V)h_n+4\pi N w_n,\qquad B_n=A_n+V_Dh_n,$$

with $h_n=\int\kappa X_ng\,dx/M_n$, $w_n=\int\kappa X_nw\,dx/M_n$ and $M_n=\int\kappa X_n^2dx$, all from $0$ to $a+b$.

To evaluate them, replace $\kappa X$ by $-(\kappa X')'/q^2$ and integrate by parts. The boundary terms vanish because $X'(0)=w'(0)=0$ and $X$, $g$ and $w$ vanish on the gate. Since $g'=-1/b$ in the insulator alone,

$$\int\kappa Xg\,dx=\frac1{q^2}\int\kappa X'g'dx=-\frac{\kappa_o}{q^2b}\,[X(a+b)-X(a)]=\frac{\kappa_o\cos qa}{q^2b}.$$

Two integrations by parts give

$$\int\kappa Xw\,dx=-\frac1{q^2}\int X(\kappa w')'dx=\frac1{q^2}\int_0^a\cos qx\,dx=\frac{\sin qa}{q^3}.$$

Integrating the squared cosine and sine gives

$$M=\kappa_s\Big(\frac a2+\frac{\sin2qa}{4q}\Big)+\kappa_o\frac{\cos^2qa}{\sin^2qb}\Big(\frac b2-\frac{\sin2qb}{4q}\Big).$$

**The barrier.** Keep the lowest mode and drop its index. With $c=\cosh qL$ and $s=\sinh qL$, use $\sinh q(L-y)=s\cosh qy-c\sinh qy$. The $y$-dependence becomes $P\cosh qy+Q\sinh qy$, with $P=A$ and $Q=(B-Ac)/s$. Its minimum lies at $\tanh qy=-Q/P$ and equals

$$\sqrt{P^2-Q^2}=\frac{\sqrt{A^2s^2-(B-Ac)^2}}{s}=\frac{\sqrt{2ABc-A^2-B^2}}{s},$$

using $s^2-c^2=-1$. For positive $A,B$ the minimum is inside the channel if $Ac>B$ and $Bc>A$. When $L\gg\lambda$, $c\approx s\approx e^{L/\lambda}/2$, and at mid-film

$$\psi_{\min}\approx V-4\pi Nw(0)+2\sqrt{AB}\,e^{-L/2\lambda}.$$

**At fixed gate voltage**, doping lowers $\psi$ through $-4\pi Nw$. This raises the electron barrier and cuts leakage, as a change of gate work function could. It does not reduce the drain's effect. With $u=V_Dh$, the drain enters through $\sqrt{A(A+u)}$, and

$$\frac{\partial}{\partial A}\sqrt{A(A+u)}=\frac{2A+u}{2\sqrt{A(A+u)}}=\Big[1-\Big(\frac{u}{2A+u}\Big)^2\Big]^{-1/2}$$

grows with $u$. A larger $A$, hence a larger $N$, slightly increases the drain-induced lowering at mid-film.

**At equal current**, the gate voltage is readjusted. Let $\bar w=a^2/3\kappa_s+ab/\kappa_o$ be the film average of $w$, and hold the average long-channel potential $\bar\psi=V-4\pi N\bar w$ fixed. Substituting $V=\bar\psi+4\pi N\bar w$ gives

$$A=h(V_s-\bar\psi)-4\pi N(h\bar w-w_1).$$

The bracket nearly vanishes. From the integrals above, $w_1/h=b\tan(qa)/(\kappa_oq)$. For small $qa$ and $qb$, expand $\tan qa\approx qa(1+q^2a^2/3)$ and put $q^2\approx\kappa_o/(\kappa_sab)$ in the correction:

$$\frac{w_1}{h}\approx\frac{ab}{\kappa_o}+\frac{ab}{\kappa_o}\,\frac{\kappa_o}{\kappa_sab}\,\frac{a^2}{3}=\frac{ab}{\kappa_o}+\frac{a^2}{3\kappa_s}=\bar w .$$

To this order, the readjusted gate removes doping from the amplitude as well. What is left is the bow of the potential across the film,

$$4\pi N[w(0)-w(a)]=\frac{2\pi Na^2}{\kappa_s}=\frac{\pi Nt^2}{2\kappa_s},$$

which moves current from the middle towards the surfaces. There the end term is smaller by the factor $\cos qa$. The shift is modest while the bow is at most comparable with $kT$.

## A 6 nm film in numbers

Take $t=6$ nm, $b=1.5$ nm of SiO₂, $L=20$ nm, $\kappa_s=11.7$, $\kappa_o=3.9$, $V_s=0.56$ V and 300 K. The root gives $\lambda=4.15$ nm (78.4 bohr), so $e^{-L/2\lambda}=0.090$. The small-argument formula gives $\sqrt{3\times3\times1.5}=3.67$ nm, about 11% below the root.

Threshold is the gate voltage at which the current per width is 0.1 µA/µm. Let $n_s(y)$ be the electron density integrated over $x$ for zero quasi-Fermi shift. If the shift $v$ depends on $y$ alone, drift and diffusion give $I=\mu n_se^{-v/kT}dv/dy$. Dividing by $n_s$ and integrating from source to drain,

$$I=\frac{\mu kT(1-e^{-V_D/kT})}{\int_0^Ldy/n_s(y)} .$$

Drain-induced barrier lowering (DIBL) is the fall in threshold between $V_D=0.05$ and $0.60$ V, divided by 0.55 V. Roll-off is the threshold at 60 nm minus that at 20 nm, at 0.05 V, with the criterion current scaled as $1/L$. Swing is the change in gate voltage per decade of current, taken at threshold with $V_D=0.60$ V. Mobility is held at 200 cm²/Vs.

| $N$ (cm⁻³) | DIBL (mV/V) | Swing (mV/decade) | Roll-off (mV) |
|---|---|---|---|
| $10^{16}$ | 106.8 | 77.2 | 77.0 |
| $10^{18}$ | 106.2 | 77.1 | 76.5 |
| $5\times10^{18}$ | 103.4 | 76.6 | 74.6 |

Five hundred times more doping lowers DIBL by about 3% (3.1% on a finer mesh, which moves the last DIBL entry by 0.05 mV/V). Thinning the film to 5 nm, with insulator, length and the light doping unchanged, lowers it by 23%.

The amplitudes show why. At $5\times10^{18}$ cm⁻³ the bow is 34.8 mV, so $4\pi N=2\times11.7\times0.0348/9=0.0905$ V/nm². With $h=1.094$ and $w_1=1.540$ nm², the thresholds at $V_D=0.60$ V give:

- Light doping: $V=0.187$ V and $A\approx0.373\times1.094=0.41$ V; its doping term is negligible.
- Heavy doping: $V=0.3730-0.55\times0.1034=0.316$ V and $A\approx0.244\times1.094+0.0905\times1.540=0.41$ V.

The end term at mid-film is thus about $2\sqrt{0.41\times1.06}\times0.090=0.12$ V in both cases. Since $\cos qa=0.75$, it raises the middle about 30 mV above the surfaces. The heavy-doping bow of 35 mV roughly cancels this, so the current spreads out and feels the ends a little less. If the electrons are instead given the fixed transverse profile of the lowest subband, DIBL changes only from 109.1 to 108.8 mV/V, which supports this reading. That subband holds only about half of the electrons at 300 K. With all subbands and valleys included, the change is about 0.6% for (100) surfaces and 0.4% for (110), so the classical 3% overstates the effect in a film this thin.

At the fixed gate voltage 0.187 V and $V_D=0.60$ V, heavy doping cuts leakage about 50 times. Yet the mid-film lowering between the two drain voltages rises from 39.6 to about 42 mV. The leakage gain is a threshold shift of roughly 0.13 V.

Because the linear model excludes doping from $\lambda$ at the outset, a fair test must let carriers respond. A two-dimensional solution of Poisson's equation with Boltzmann electrons and holes was made for this purpose, with the electron quasi-Fermi level stepping from source to drain value at the barrier. The decay of a small drain disturbance gave $\lambda=4.155$ nm at both $10^{16}$ and $5\times10^{18}$ cm⁻³.

## Why bulk silicon behaves differently

Let carriers respond: $n\propto e^{\psi/kT}$ and $p\propto e^{-\psi/kT}$ at fixed quasi-Fermi levels. A small disturbance $\delta$ of a long-channel state obeys $\nabla\cdot(\kappa\nabla\delta)=4\pi(n+p)\delta/kT$. With $\delta=X(x)e^{-y/\lambda}$,

$$-(\kappa X')'+\frac{4\pi(n+p)}{kT}X=\frac{\kappa}{\lambda^2}X .$$

In the depleted film the carrier term is negligible. In bulk silicon the holes below the depleted layer suppress $X$, acting roughly as a grounded plane at depth $W$. For surface potential $\psi_s$ and neutral-body potential $-\phi_F$, integrating the uniform depletion charge twice gives $\psi_s+\phi_F=2\pi NW^2/\kappa_s$. Thus $W$ shrinks with doping.

With that plane and one gate, $X$ is a sine from the gate in the insulator and a sine from the plane in silicon. Matching $\kappa X'/X$ gives $\kappa_o\cot qb=-\kappa_s\cot qW$. For small $\kappa_sqb/\kappa_o$ and $qb$, this means $qW\approx\pi-\kappa_sqb/\kappa_o$, so $\lambda\approx(W+\kappa_sb/\kappa_o)/\pi$.

At a fixed surface potential of 0.311 V and the same oxide, raising $N$ from $5\times10^{17}$ to $5\times10^{18}$ cm⁻³ reduces $W$ from 44.5 to 14.6 nm. The screened equation gives $\lambda$ falling from 15.5 to 5.9 nm. At $L=60$ nm, $e^{-L/2\lambda}$ would fall from about 0.15 to 0.006. This exponential benefit is real; the error lies in carrying it over to a film whose boundaries do not move.

## Conditions and real devices

The argument fails if holes return, for example under a sufficiently negative gate or in a film too thick to deplete. They then screen the interior and $\lambda$ depends on doping. In the example, at the threshold for $V_D=0.60$ V, the hole density is at most about $3\times10^{-11}$ of the doping. A bow of several $kT$ makes the change in DIBL substantial even though $\lambda$ stays fixed and the film stays depleted. In the classical model DIBL falls by 13% for this film at $2\times10^{19}$ cm⁻³. For a 10 nm film of the same length it falls by 13% at $5\times10^{18}$ and 28% at $10^{19}$ cm⁻³.

The dimensions are roughly those of a thin fin transistor. A gate insulator of higher permittivity and equal thickness would couple the gates more strongly than 1.5 nm of SiO₂. Real contacts are not equipotential planes, and $V_s=0.56$ V puts the Fermi level at the band edge. A contact doped at $10^{20}$ cm⁻³ is degenerate, with $V_s\approx0.62$ V before gap narrowing, which raises both DIBL values by about 2 mV/V. For contacts doped at $10^{20}$ cm⁻³, the end fields imply depletion of about 0.5 nm at the source and 1.2 nm at the drain. Adding these full depths to $L$, a rough estimate because the field fades across each depleted layer, lowers DIBL to about 87 mV/V for light doping and 85 for heavy. A ballistic current criterion gives 90 and 87; operation at 358 K gives 117 and 114; mobile charge gives 108 and 104. These effects move the absolute value by up to about a fifth, but leave the doping dependence small.

Source-to-drain tunnelling multiplies the current by an estimated 1.2. At the threshold for $V_D=0.60$ V, the oxide field at the drain end is $(V_s+V_D-V)/b$, or 6.5 MV/cm for light doping and 5.6 MV/cm for heavy, high enough for reliability to matter. With heavy doping the channel-to-drain potential drop is then 0.25 V short of the band gap; a sufficiently lower gate voltage would open band-to-band tunnelling, which the model omits.

Doping also has a statistical cost. A device 30 nm wide at $5\times10^{18}$ cm⁻³ holds about 18 acceptors. If their number has Poisson scatter and each contributes equally to the 128 mV threshold shift, the scatter is $128/\sqrt{18}\approx30$ mV. Unequal contributions with the same total would make it larger. The DIBL improvement is worth $3.4\times0.55\approx2$ mV over the drain range used here. For this film, geometry is the effective means of control. The numerical output lists the remaining estimates.

## Calculated quantities

```
film, oxide, gate length: 6.0, 1.5, 20.0 nm
permittivities Si, SiO2: 11.7, 3.9; gap 1.12 eV
source potential 0.56 V; kT 25.85 meV at 300 K
drain voltages 0.05, 0.6 V; criterion 0.1 uA/um
mobility 200 cm2/Vs; band density 2.8e+19 cm^-3
decay length: 4.151 nm = 78.4 bohr
L/lambda 4.82; exp(-L/2lambda) 0.0899
full solution, lambda at 1e16: 4.155 nm
full solution, lambda at 5e18: 4.155 nm
h1 1.0940; w1 1.5403 nm^2
h1 times film mean of w: 1.5423 nm^2
doping bow at 1e+18 cm^-3: 6.96 mV
doping bow at 5e+18 cm^-3: 34.80 mV
N cm^-3 | VT(0.05 V) V | DIBL mV/V | swing mV/dec | roll-off mV
1e+16 | 0.2453 | 106.79 | 77.17 | 77.00
1e+18 | 0.2711 | 106.19 | 77.08 | 76.48
5e+18 | 0.3730 | 103.40 | 76.61 | 74.56
ideal swing 59.53 mV/dec
DIBL change, 1e16 to 5e18: -3.2 %
5 nm film at 1e16: lambda 3.747 nm, DIBL 82.04 mV/V
DIBL change from thinning: -23.2 %
fixed gate voltage 0.1866 V: leakage cut 50.5 times
mid-film lowering there, 1e16: 39.61 mV
mid-film lowering there, 5e18: 42.07 mV
largest one-mode barrier error: 0.16 mV
bulk surface potential: 0.311 V
bulk 5e+17 cm^-3: W 44.5 nm, lambda 15.54 nm, plane 15.58 nm
bulk 5e+18 cm^-3: W 14.6 nm, lambda 5.87 nm, plane 5.90 nm
DIBL in mV/V with each effect, at 1e16 | 5e18 cm^-3:
  mobile charge: 107.85 | 104.34
  contact depletion: 87.29 | 84.64
  lowest subband: 109.10 | 108.84
  ballistic: 90.25 | 87.00
  358 K: 117.32 | 114.39
contact depletion at 1e20: 0.47, 1.18 nm
field at drain, mid-film: 1.83 MV/cm
oxide field at drain end: 5.63 MV/cm
gap minus channel-drain drop: 0.254 eV
source-drain tunnelling factor: 1.19
subband energy: 11.4 meV
gate escape chance per transit: 2.1e-08
barrier density / band density: 4.2e-05
largest hole density / doping: 2.7e-11
threshold shift, 1e16 to 5e18: 127.6 mV
dopants at 5e18, 30 nm width: 18.0
threshold scatter estimate: 30.1 mV
```
